# From an adsorption isotherm to the spreading pressure and the Szyszkowski equation

A dissolved alcohol that gathers at the surface of water lowers the surface tension from $\gamma_0$ (pure water) to $\gamma$. The spreading pressure is the difference

$$\pi=\gamma_0-\gamma .$$

The aim is to calculate $\pi$ from the adsorption isotherm, which gives the adsorbed amount as a function of the concentration $c$. At each **Predict** line, cover the text below it and write down your own answer first.

## Premises and conventions

1. The interface between solution and vapour is flat, at equilibrium, and at fixed temperature $T$. The components are water (w) and one non-ionic alcohol.
2. Surface excesses refer to the Gibbs dividing surface placed so that the excess of water is zero. The excess of alcohol per area is $\Gamma$, in moles per area.
3. The solution is ideally dilute: $\mu=\mu^\circ+RT\ln(c/c^\circ)$, with $\mu^\circ$ constant along the path and $c^\circ$ a fixed standard concentration.
4. As $c\to0$, $\gamma\to\gamma_0$ and $\Gamma$ vanishes in proportion to $c$.

The symbol $a$ denotes the area per adsorbed molecule, $a=1/(N_A\Gamma)$. The symbol $a_S$, introduced later, denotes a concentration.

## Step 1: the Gibbs adsorption equation

The dividing surface has no volume, so the excess energy $U^\sigma$ obeys

$$dU^\sigma=T\,dS^\sigma+\gamma\,dA+\mu_w\,dn_w^\sigma+\mu\,dn^\sigma .$$

**Predict:** $T$, $\gamma$ and the chemical potentials are intensive. What does $U^\sigma$ itself equal?

All the variables $S^\sigma$, $A$, $n_w^\sigma$, $n^\sigma$ are extensive, so $U^\sigma$ is homogeneous of first degree in them. Euler's theorem gives

$$U^\sigma=TS^\sigma+\gamma A+\mu_w n_w^\sigma+\mu n^\sigma .$$

Differentiate this expression and subtract the first equation:

$$0=S^\sigma dT+A\,d\gamma+n_w^\sigma\,d\mu_w+n^\sigma\,d\mu .$$

The first term vanishes because $T$ is fixed, and the third because $n_w^\sigma=0$. Division by $A$ leaves

$$d\gamma=-\Gamma\,d\mu .$$

Premise 3 gives $d\mu=RT\,d\ln c$, hence

$$d\gamma=-RT\,\Gamma\,d\ln c .$$

## Step 2: integrate from pure water

**Predict:** the lower limit is $c=0$, where $\ln c\to-\infty$. Does the integral diverge?

Write $d\ln c'=dc'/c'$, with $c'$ the running concentration. Since $\gamma=\gamma_0$ at $c=0$,

$$\boxed{\;\pi=\gamma_0-\gamma=RT\int_0^c\frac{\Gamma(c')}{c'}\,dc'\;}$$

By premise 4 the ratio $\Gamma/c'$ tends to a finite constant as $c'\to0$. The integrand is therefore finite at the lower limit, and the integral converges there.

The sign follows too: positive adsorption over the whole range from $0$ to $c$ makes $\pi$ positive, so the tension falls.

## Step 3: Henry adsorption

Take the linear isotherm $\Gamma=K_Hc$, with $K_H$ constant.

**Predict:** what equation of state links $\pi$ and $a$ after $c$ has been eliminated?

The integrand is the constant $K_H$, so

$$\pi=RT\,K_Hc=RT\,\Gamma .$$

Insert $\Gamma=1/(N_Aa)$ and use $R=N_Ak$:

$$\boxed{\;\pi a=kT\;}$$

This is the two-dimensional counterpart of the ideal gas law. The constant $K_H$ has dropped out: the strength of adsorption sets how many molecules are at the surface, but not the pressure they exert at a given area per molecule.

## Step 4: a surface with a limited number of sites

Now let the surface offer $M=N_A\Gamma_{\max}A$ equivalent sites, each holding at most one alcohol molecule. Let $N$ sites be occupied, and define the coverage

$$\theta=\frac NM=\frac{\Gamma}{\Gamma_{\max}} .$$

The further premises are these: occupied sites do not interact; the occupied amount is identified with the excess $\Gamma$; $M$, $N$ and $M-N$ are large. An occupied site contributes a free energy $f$ relative to an empty one, and $f$ and $\gamma_0$ depend on $T$ alone. The excess Helmholtz energy is then

$$F^\sigma=\gamma_0A+Nf-kT\ln\frac{M!}{N!\,(M-N)!} .$$

With Stirling's formula $\ln m!\approx m\ln m-m$, the linear terms cancel, and

$$F^\sigma=\gamma_0A+Nf+kT\left[N\ln\frac NM+(M-N)\ln\frac{M-N}{M}\right].$$

The chemical potential per molecule is the derivative with respect to $N$ at fixed $A$, and therefore at fixed $M$. The two logarithms contribute $+1$ and $-1$ besides themselves, so

$$\left(\frac{\partial F^\sigma}{\partial N}\right)_{A}=f+kT\ln\frac{N}{M-N}=f+kT\ln\frac{\theta}{1-\theta}.$$

Per mole, with $g_s=N_Af$, this is $g_s+RT\ln[\theta/(1-\theta)]$.

**Predict:** set this equal to the chemical potential in the solution. What is the coverage when $c$ equals the constant that appears?

Equality of the chemical potentials reads

$$g_s+RT\ln\frac{\theta}{1-\theta}=\mu^\circ+RT\ln\frac{c}{c^\circ}.$$

Define $\Delta G^\circ=g_s-\mu^\circ$ and solve:

$$\frac{\theta}{1-\theta}=\frac{c}{a_S},\qquad a_S=c^\circ e^{\Delta G^\circ/RT}.$$

Hence

$$\theta=\frac{c}{a_S+c},\qquad \Gamma=\Gamma_{\max}\frac{c}{a_S+c}.$$

This is the Langmuir isotherm. At $c=a_S$ the coverage is one half. A small $a_S$ means strong adsorption.

## Step 5: the Szyszkowski equation

**Predict:** put the Langmuir isotherm into the boxed integral of Step 2. Which factor cancels, and what function results?

The factor $c'$ cancels:

$$\pi=RT\,\Gamma_{\max}\int_0^c\frac{dc'}{a_S+c'}=RT\,\Gamma_{\max}\bigl[\ln(a_S+c')\bigr]_0^c .$$

Therefore

$$\boxed{\;\gamma_0-\gamma=RT\,\Gamma_{\max}\ln\!\left(1+\frac{c}{a_S}\right)\;}$$

To express the result through the coverage, note that

$$1-\theta=\frac{a_S}{a_S+c}=\frac{1}{1+c/a_S}.$$

The logarithm changes sign when its argument is inverted, so

$$\boxed{\;\gamma_0-\gamma=-RT\,\Gamma_{\max}\ln(1-\theta)\;}$$

Since $0<1-\theta<1$ for every positive $c$, the right side is positive.

## Step 6: check by stretching the surface

The tension is also the derivative of $F^\sigma$ with respect to area at fixed $N$ and $T$. This route does not use the integral over concentration.

**Predict:** stretching adds empty sites. Does the extra freedom of arrangement raise or lower the tension?

The derivative of the square bracket in $F^\sigma$ with respect to $M$ is

$$-\frac NM+\ln\frac{M-N}{M}+1-\frac{M-N}{M}=\ln(1-\theta),$$

because the terms without a logarithm add up to zero. With $dM/dA=N_A\Gamma_{\max}$,

$$\gamma=\left(\frac{\partial F^\sigma}{\partial A}\right)_{N}=\gamma_0+N_A\Gamma_{\max}\,kT\ln(1-\theta).$$

The logarithm is negative, so the tension is lowered. Since $N_Ak=R$, the second boxed form of Step 5 is recovered. In this model the spreading pressure comes from the number of ways to place the molecules on the sites.

## Step 7: the two ends of the curve

**Predict:** what becomes of $\pi a=kT$ when the sites begin to fill?

From $a=1/(N_A\Gamma_{\max}\theta)$ and the coverage form of $\pi$,

$$\frac{\pi a}{kT}=\frac{-\ln(1-\theta)}{\theta}=1+\frac{\theta}{2}+\frac{\theta^2}{3}+\dots$$

As $\theta\to0$ this tends to 1, and the Henry result returns with $K_H=\Gamma_{\max}/a_S$. For $0<\theta<1$ every further term is positive, so $\pi a>kT$: exclusion from occupied sites raises the pressure above the ideal value.

At the other end, the slope against $\ln c$ is

$$\frac{d\pi}{d\ln c}=RT\,\Gamma_{\max}\frac{c}{a_S+c}\;\longrightarrow\;RT\,\Gamma_{\max}\qquad(c/a_S\to\infty).$$

Within the model, the limiting slope yields $\Gamma_{\max}$, and the concentration at which the slope is half as large yields $a_S$.

## Step 8: one more CH₂ group

Number the alcohols by their carbon atoms: $n=3$ for propanol, 4 for butanol, 5 for pentanol. Traube's rule enters here as an assumed premise: each added CH₂ group multiplies $1/a_S$ by 3, while $\Gamma_{\max}$ stays the same. Thus

$$a_S(n+1)=\frac{a_S(n)}{3}.$$

**Predict:** what change of adsorption free energy does the factor 3 express, and with which sign?

Solving the definition of $a_S$ for the free energy gives $\Delta G^\circ=RT\ln(a_S/c^\circ)$. Its standard states are a half-covered surface and an ideally dilute solution of concentration $c^\circ$. With the same $c^\circ$ for both members,

$$\Delta G^\circ(n+1)-\Delta G^\circ(n)=RT\ln\frac{a_S(n+1)}{a_S(n)}=-RT\ln3 .$$

The choice of $c^\circ$ cancels. The negative sign says that the added group favours adsorption.

**Predict:** at equal concentration, does $\pi$ also triple from one alcohol to the next?

Put $x=c/a_S(n)$. The next member has $3x$ in its place. For $x>0$,

$$(1+x)^3=1+3x+3x^2+x^3>1+3x,$$

and taking logarithms gives $\ln(1+3x)<3\ln(1+x)$. The pressure rises, but by less than a factor 3. What does triple is the initial slope $(d\pi/dc)_{c=0}=RT\,\Gamma_{\max}/a_S$.

A comparison at equal pressure is simpler. Solving the Szyszkowski equation for $c$ gives

$$c=a_S\left(e^{\pi/(RT\Gamma_{\max})}-1\right).$$

At fixed $\pi$ the bracket is common to the series, so each added CH₂ group reduces the required concentration to one third.

## Numerical illustration: propanol, butanol and pentanol in water

Consider a model series for the three alcohols in water at 298 K. The assumed parameters are $\Gamma_{\max}=$ 6 × 10⁻⁶ mol/m² for all members and $a_S=$ 300 mol/m³ for propanol. The assumed factor 3 supplies the other two values of $a_S$. The results below belong to this model.

The common prefactor is $RT\,\Gamma_{\max}=$ 14.9 mN/m. Let each solution have the concentration $c=$ 50 mol/m³.

**Predict:** for butanol, find $c/a_S$ first, then $\theta$ and $\pi$.

For butanol $a_S=$ 100 mol/m³, so $c/a_S=$ 0.500. The coverage is $\theta=$ 0.333, and the Szyszkowski equation gives $\pi=$ 6.03 mN/m. The same steps for each member yield:

| Model alcohol | $a_S$ (mol/m³) | $\theta$ | $\pi$ (mN/m) | $a$ (nm²) | $\pi a/kT$ |
|---|---|---|---|---|---|
| propanol | 300 | 0.143 | 2.29 | 1.94 | 1.08 |
| butanol | 100 | 0.333 | 6.03 | 0.830 | 1.22 |
| pentanol | 33.3 | 0.600 | 13.6 | 0.461 | 1.53 |

The pressure grows along the series by less than a factor 3 per step, and $\pi a/kT$ moves further above 1 as the coverage increases.

Now require the same pressure, $\pi=$ 10 mN/m, from each alcohol. The concentrations needed are 288 mol/m³ of propanol, 95.9 mol/m³ of butanol and 32.0 mol/m³ of pentanol. Each is one third of the one before, and the corresponding change in adsorption free energy per CH₂ group is $-RT\ln3=$ −2.72 kJ/mol.